# Magnetization of a Kondo dot at finite bias and field: a numerical check

```python
"""
Result under test: stationary polarization P = p_lower - p_upper of a spin-1/2
dot with exchange coupling to two biased leads, from golden-rule spin flips:
    P = Z / ((1-w) h(Z) + (w/2) (h(Z+V) + h(Z-V))),  h(x) = x coth(x/(2 kT))
Z: Zeeman splitting, V: bias energy, kT: thermal energy of both leads,
g_ab: dimensionless exchange couplings, w = 2 g_LR^2 / (sum of all g_ab^2).
The overall size of g_ab cancels, and P differs from tanh(Z/(2 kT)).
Rates are energies (multiply by 1/hbar for 1/s) unless stated otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.linalg import expm
from scipy.special import expit


def h(x, kT):
    return 2 * kT if abs(x) < 1e-12 * kT else x / np.tanh(x / (2 * kT))


def polarization(Z, V, kT, w):
    return Z / ((1 - w) * h(Z, kT) + w / 2 * (h(Z + V, kT) + h(Z - V, kT)))


def pair_window(x, kT):
    """Closed form of the integral of f(e) (1 - f(e + x))."""
    return kT if abs(x) < 1e-12 * kT else x / -np.expm1(-x / kT)


def closed_rate(release, mu, g, kT):
    return np.pi / 2 * sum(g[a, b]**2 * pair_window(release + mu[b] - mu[a], kT)
                           for a in range(2) for b in range(2))


def integrated_rate(release, mu, g, kT, U=None):
    """Flip rate by quadrature; U switches on energy-dependent amplitudes."""
    total = 0.0
    for a in range(2):
        for b in range(2):
            edges = (mu[b], mu[a] - release)
            e = np.linspace(min(edges) - 35 * kT, max(edges) + 35 * kT, 6001)
            y = expit((mu[b] - e) / kT) * expit((e + release - mu[a]) / kT)
            if U is not None:
                y = y / (1 - ((2 * e + release) / U)**2)**2
            total += g[a, b]**2 * trapezoid(y, e)
    return np.pi / 2 * total


def evolve(down, up, time):
    """Polarization at a given time, starting from the upper state."""
    W = np.array([[-up, down], [up, -down]])
    p = expm(W * time) @ np.array([0.0, 1.0])
    return p[0] - p[1]


def fermion_operators(n):
    lower, sign, one = np.array([[0., 1.], [0., 0.]]), np.diag([1., -1.]), np.eye(2)
    ops = []
    for j in range(n):
        m = np.eye(1)
        for k in range(n):
            m = np.kron(m, sign if k < j else lower if k == j else one)
        ops.append(m)
    return ops


# Spin-flip amplitude from the Anderson Hamiltonian.
# Modes: dot upper, dot lower, in upper, in lower, out upper, out lower.
c = fermion_operators(6)
num = [x.T @ x for x in c]
for U0, Z0, e_in, t_in, t_out in [(2., 0., 0., .03, .05), (2., .3, .17, .04, .02)]:
    e_out = e_in + Z0
    levels = [-U0 / 2 + Z0 / 2, -U0 / 2 - Z0 / 2, e_in, e_in, e_out, e_out]
    H0 = sum(e * n for e, n in zip(levels, num)) + U0 * num[0] @ num[1]
    HT = sum(t * c[s].T @ c[m + s] for t, m in ((t_in, 2), (t_out, 4)) for s in (0, 1))
    HT = HT + HT.T
    vac = np.zeros(64)
    vac[0] = 1
    start, end = c[3].T @ c[0].T @ vac, c[4].T @ c[1].T @ vac
    E = start @ H0 @ start
    assert abs(E - end @ H0 @ end) < 1e-12
    mid = HT @ start
    used = np.abs(mid) > 0
    mid[used] /= E - np.diag(H0)[used]
    amplitude = abs(end @ HT @ mid)
    mean = (e_in + e_out) / 2
    assert abs(amplitude / (t_in * t_out * U0 / (U0**2 / 4 - mean**2)) - 1) < 1e-10
    if Z0 == 0:
        assert abs(amplitude / (0.5 * 8 * t_in * t_out / U0) - 1) < 1e-10

# Matrix element and Pauli factors by a sum over all many-body lead states.
c = fermion_operators(4)            # L upper, L lower, R upper, R lower
pauli = [np.array([[0, 1], [1, 0]], complex), np.array([[0, -1j], [1j, 0]]),
         np.diag([1, -1]).astype(complex)]
J = np.array([[0.7, 0.4], [0.4, 1.1]])
Hex = np.zeros((32, 32), complex)
for a in range(2):
    for b in range(2):
        for tau in pauli:
            s_ab = sum(0.5 * tau[s, r] * c[2 * a + s].T @ c[2 * b + r]
                       for s in range(2) for r in range(2))
            Hex += J[a, b] * np.kron(tau / 2, s_ab)
assert np.allclose(Hex, Hex.conj().T)
f = np.array([0.8, 0.35])
weight = np.ones(1)
for occupation in (f[0], f[0], f[1], f[1]):
    weight = np.kron(weight, [1 - occupation, occupation])
flip_block = Hex[16:, :16]          # final dot state lower, initial upper
fock_sum = np.sum(np.abs(flip_block)**2 * weight[None, :])
pauli_sum = sum((J[a, b] / 2)**2 * f[b] * (1 - f[a])
                for a in range(2) for b in range(2))
assert abs(fock_sum - pauli_sum) < 1e-12

# Golden rule from finite-time perturbation theory on discrete levels, kT = 1.
step, cutoff, time = 0.1, 40.0, 8.0
grid = np.arange(-cutoff + step / 2, cutoff, step)
worst_time_error = 0.0
for release in (1.5, -1.5):
    for mu_in, mu_out in ((0, 0), (1, -1), (-1, 1)):
        detuning = grid[None, :] - grid[:, None] - release
        kernel = 2 * time * np.sinc(detuning * time / np.pi)
        total = step**2 * expit(mu_in - grid) @ kernel @ expit(grid - mu_out)
        error = abs(total / (2 * np.pi) - pair_window(release + mu_in - mu_out, 1.0))
        worst_time_error = max(worst_time_error, error)
assert worst_time_error < 2e-3      # remainder from band edges and level spacing

# Stationary state with general symmetric couplings and an uneven bias split.
g_test = np.array([[0.05, 0.03], [0.03, 0.02]])
w_test = 2 * g_test[0, 1]**2 / np.sum(g_test**2)
for Z, V, kT in [(1., 3., .2), (2., 1., .5), (.3, 4., 1.), (1., 0., .4)]:
    mu = (0.8 * V, -0.2 * V)
    down, up = (integrated_rate(s * Z, mu, g_test, kT) for s in (1, -1))
    for scale in (1.0, 1e-2, 1e-4):
        d, u = down * scale**2, up * scale**2
        assert abs(evolve(d, u, 50 / (down + up) / scale**2)
                   - polarization(Z, V, kT, w_test)) < 1e-7
    # At a fixed time a vanishing coupling leaves the initial state untouched.
    assert abs(evolve(down * 1e-8, up * 1e-8, 50 / (down + up)) + 1) < 1e-5

# Strict inequality, thermal special cases, and limits.
rng = np.random.default_rng(4)
for _ in range(300):
    Z, V, w = rng.uniform(.2, 5), rng.uniform(.3, 8), rng.uniform(.05, 1)
    assert polarization(Z, V, 1.0, w) < np.tanh(Z / 2) - 1e-8
    assert abs(polarization(Z, V, 1.0, 0.0) - np.tanh(Z / 2)) < 1e-12
    assert abs(polarization(Z, 0.0, 1.0, w) - np.tanh(Z / 2)) < 1e-12
assert abs(polarization(1., .7, 1e-3, .4) - 1) < 1e-10
assert abs(polarization(1., 3., 1e-3, .4) - 1 / (.6 + .4 * 3)) < 1e-10
g_sym = np.full((2, 2), 0.1)        # w = 1/2


def effective_kT(Z, V, kT, g):
    mu = (V / 2, -V / 2)
    return Z / np.log(closed_rate(Z, mu, g, kT) / closed_rate(-Z, mu, g, kT))


low_limit = 0.5 + 0.25 * 2 / np.tanh(1.0)
assert abs(effective_kT(1e-3, 2., 1., g_sym) - low_limit) < 1e-5
shift = 600 - 600 / effective_kT(600., 2., 1., g_sym)
assert abs(shift - np.log(.5 + .5 * np.cosh(2.))) < 0.01    # correction of order V/Z

# Worked example: illustrative values for a GaAs lateral dot; energies in meV.
muB = const.physical_constants['Bohr magneton in eV/T'][0] * 1e3
kB = const.physical_constants['Boltzmann constant in eV/K'][0] * 1e3
hbar = const.hbar / const.e * 1e3
g_factor, field, temp, V, U = 0.44, 4.0, 0.1, 0.3, 2.0
width = np.array([0.012, 0.004])
phonon_rate, nuclear_field, orbital = 1e3, 5e-3, 1.0
Z, kT = g_factor * muB * field, kB * temp
g = 4 * np.sqrt(np.outer(width, width)) / (np.pi * U)
g_sum = np.trace(g)
w = 2 * width[0] * width[1] / width.sum()**2
mu = (V / 2, -V / 2)
down, up = (integrated_rate(s * Z, mu, g, kT) / hbar for s in (1, -1))
R = down + up
P, P_th = polarization(Z, V, kT, w), np.tanh(Z / (2 * kT))
assert abs((down - up) / R - P) < 1e-7
T_eff = Z / (2 * np.arctanh(P)) / kB


def with_phonons(scale):
    """Stationary P with all tunnel widths scaled and a fixed thermal relaxation."""
    d = down * scale**2 + phonon_rate * (1 + P_th) / 2
    u = up * scale**2 + phonon_rate * (1 - P_th) / 2
    result = evolve(d, u, 50 / (d + u))
    mix = (R * scale**2 * P + phonon_rate * P_th) / (R * scale**2 + phonon_rate)
    assert abs(result - mix) < 1e-9
    return result


print(f"Inputs: |g| = {g_factor}, field = {field} T, lead temperature = {temp} K")
print(f"Inputs: bias = {V} mV, charging energy U = {U} meV")
print(f"Inputs: Gamma_L = {width[0]*1e3:.0f} ueV, Gamma_R = {width[1]*1e3:.0f} ueV")
print(f"Zeeman splitting Z = {Z:.4f} meV")
print(f"Thermal energy kT = {kT:.5f} meV")
print(f"Couplings g_LL, g_LR, g_RR = {g[0,0]:.5f}, {g[0,1]:.5f}, {g[1,1]:.5f}")
print(f"Total coupling g_LL + g_RR = {g_sum:.5f}")
print(f"Inter-lead weight w = {w:.4f}")
print(f"h(Z), h(Z+eV), h(Z-eV) = {h(Z,kT):.4f}, {h(Z+V,kT):.4f}, {h(Z-V,kT):.4f} meV")
print(f"Rate upper to lower = {down:.3e} 1/s")
print(f"Rate lower to upper = {up:.3e} 1/s")
print(f"Total relaxation rate R = {R:.3e} 1/s, time 1/R = {1e9/R:.1f} ns")
print(f"Polarization P = {P:.4f}")
print(f"Thermal polarization = {P_th:.6f}")
print(f"Zero-temperature formula P = {Z/((1-w)*Z+w*V):.4f}")
print(f"Magnetization = {g_factor*P/2:.4f} Bohr magnetons")
print(f"Thermal magnetization = {g_factor*P_th/2:.4f} Bohr magnetons")
print(f"Effective spin temperature = {T_eff:.3f} K")
for bias in (0.0, 0.05, 0.1, 0.2, 0.6):
    print(f"Bias scan: {bias:.2f} mV, P = {polarization(Z, bias, kT, w):.4f}")
T_low = ((1 - w) * kT + w / 2 * V / np.tanh(V / (2 * kT))) / kB
print(f"Effective temperature, zero-field limit = {T_low:.3f} K")
scan = []
for B in (1.0, 8.0, 12.0, 16.0):
    Zb = g_factor * muB * B
    scan.append(effective_kT(Zb, V, kT, g) / kB)
    print(f"Field scan: {B:.0f} T, P = {polarization(Zb,V,kT,w):.4f}, "
          f"T_eff = {scan[-1]:.3f} K")
assert max(scan) - min(scan) > 0.1  # no single temperature describes the spin
print(f"Assumed phonon relaxation (illustrative) = {phonon_rate:.0e} 1/s")
for scale in (1.0, 0.1, 0.01, 0.001):
    print(f"Widths x {scale:g}: R = {R*scale**2:.2e} 1/s, "
          f"P with phonons = {with_phonons(scale):.4f}")
assert abs(with_phonons(1e-5) - P_th) < 1e-4

# Size of the effects left out of the model.
d_full, u_full = (integrated_rate(s * Z, mu, g, kT, U) for s in (1, -1))
P_full = (d_full - u_full) / (d_full + u_full)
log_term = 2 * g_sum * np.log(U / 2 / Z)
log10_TK = np.log10(U / 2 / kB) - 1 / g_sum / np.log(10)
P_shift = polarization(Z * (1 - g_sum / 2), V, kT, w)
barrier = U / 2 - V / 2 - Z / 2
log10_charge = np.log10(width.sum() / hbar / R) - barrier / kT / np.log(10)
print(f"Neglected: P with energy-dependent amplitudes = {P_full:.4f}")
print(f"Neglected: Kondo logarithm, relative rate change = {log_term:.4f}")
print(f"Neglected: P change if it hit one rate only = {(1-P**2)/2*log_term:.4f}")
print(f"Neglected: log10(Kondo temperature / K) = {log10_TK:.1f}")
print(f"Neglected: P with exchange-shifted Zeeman splitting = {P_shift:.4f}")
print(f"Neglected: lifetime broadening hbar R / kT = {hbar*R/kT:.2e}")
print(f"Neglected: (nuclear field {nuclear_field*1e3:.0f} mT / field)^2 = "
      f"{(nuclear_field/field)**2:.1e}")
print(f"Neglected: log10(activated charge rate from upper state / R) = {log10_charge:.1f}")
print(f"Neglected: eV / orbital spacing ({orbital:.0f} meV, rough) = {V/orbital:.2f}")
print(f"Neglected: P if leads heat to {2*temp:.1f} K = {polarization(Z,V,2*kT,w):.4f}")
print(f"Comparison: P for equal lead widths = {polarization(Z,V,kT,0.5):.4f}")
print(f"Test: largest finite-time golden-rule error = {worst_time_error:.1e} kT")
print("verified")
```

Output:

```
Inputs: |g| = 0.44, field = 4.0 T, lead temperature = 0.1 K
Inputs: bias = 0.3 mV, charging energy U = 2.0 meV
Inputs: Gamma_L = 12 ueV, Gamma_R = 4 ueV
Zeeman splitting Z = 0.1019 meV
Thermal energy kT = 0.00862 meV
Couplings g_LL, g_LR, g_RR = 0.00764, 0.00441, 0.00255
Total coupling g_LL + g_RR = 0.01019
Inter-lead weight w = 0.3750
h(Z), h(Z+eV), h(Z-eV) = 0.1019, 0.4019, 0.1981 meV
Rate upper to lower = 3.442e+07 1/s
Rate lower to upper = 9.198e+06 1/s
Total relaxation rate R = 4.362e+07 1/s, time 1/R = 22.9 ns
Polarization P = 0.5783
Thermal polarization = 0.999985
Zero-temperature formula P = 0.5783
Magnetization = 0.1272 Bohr magnetons
Thermal magnetization = 0.2200 Bohr magnetons
Effective spin temperature = 0.896 K
Bias scan: 0.00 mV, P = 1.0000
Bias scan: 0.05 mV, P = 0.9995
Bias scan: 0.10 mV, P = 0.9724
Bias scan: 0.20 mV, P = 0.7346
Bias scan: 0.60 mV, P = 0.3529
Effective temperature, zero-field limit = 0.715 K
Field scan: 1 T, P = 0.1957, T_eff = 0.746 K
Field scan: 8 T, P = 0.8495, T_eff = 0.942 K
Field scan: 12 T, P = 0.9926, T_eff = 0.634 K
Field scan: 16 T, P = 1.0000, T_eff = 0.305 K
Assumed phonon relaxation (illustrative) = 1e+03 1/s
Widths x 1: R = 4.36e+07 1/s, P with phonons = 0.5783
Widths x 0.1: R = 4.36e+05 1/s, P with phonons = 0.5792
Widths x 0.01: R = 4.36e+03 1/s, P with phonons = 0.6569
Widths x 0.001: R = 4.36e+01 1/s, P with phonons = 0.9824
Neglected: P with energy-dependent amplitudes = 0.5882
Neglected: Kondo logarithm, relative rate change = 0.0465
Neglected: P change if it hit one rate only = 0.0155
Neglected: log10(Kondo temperature / K) = -41.6
Neglected: P with exchange-shifted Zeeman splitting = 0.5764
Neglected: lifetime broadening hbar R / kT = 3.33e-03
Neglected: (nuclear field 5 mT / field)^2 = 1.6e-06
Neglected: log10(activated charge rate from upper state / R) = -37.5
Neglected: eV / orbital spacing (1 meV, rough) = 0.30
Neglected: P if leads heat to 0.2 K = 0.5771
Comparison: P for equal lead widths = 0.5070
Test: largest finite-time golden-rule error = 6.4e-05 kT
verified
```
